# Why a ballistic channel has resistance, and where it heats

## Symmetry and dimensions fix the form

Take a uniform channel between two large reservoirs. Electrons cross it without reflection and without changing energy. A mode is one transverse standing wave with its own motion along the channel. In such a mode the length $L$ enters through the phase $kL$ of the wave, and with no reflected wave to interfere with, that phase does not affect the probability of crossing. The natural unit of conductance is $e^2/h$, and independent modes conduct in parallel. With $M$ open modes,

$$G=c\,M\,\frac{e^2}{h},$$

where $c$ is a number still to be found. The conductance is finite because $M$ is finite.

Symmetry fixes what a voltage probe reads inside. Let $\mu_S$ and $\mu_D$ be the electrochemical potentials of source and drain, written as energies, with $\mu_S-\mu_D=eV>0$ and $e>0$. For small bias, a probe at distance $x$ from the centre reads

$$\mu_p(x)=\mu_D+s(x)(\mu_S-\mu_D).$$

Reflecting a symmetric device about its centre exchanges the reservoirs, which requires $s(-x)=1-s(x)$. Without scattering, the populations of right- and left-moving electrons do not change along the channel, so $s$ does not depend on $x$. Hence $s=1/2$ throughout the channel. Two probes inside show no difference, and half the voltage is left for each end.

Here "voltage" means electrochemical potential divided by $e$, which is what a voltmeter compares. It is not the bare electrostatic potential.

## First contribution: the limited number of modes

Let $g$ count spin and valley copies, with $M$ modes in each copy. A mode has $g\,dk/2\pi$ states per unit length in the interval $dk$, and its speed is $v=\hbar^{-1}dE/dk$. Right-movers come from the source and have its Fermi occupation $f_S$; left-movers have $f_D$. Counting electron flow from source to drain as positive,

$$I=ge\sum_{\text{modes}}\int\frac{dk}{2\pi}\,v\,(f_S-f_D)
=\frac{ge}{h}\int M(E)(f_S-f_D)\,dE,$$

because $v\,dk=dE/\hbar$. A fast mode has proportionally fewer states per unit energy, so its speed cancels.

If $M$ is constant over the energies where $f_S$ and $f_D$ differ, the integral of $f_S-f_D$ is $\mu_S-\mu_D=eV$. Therefore

$$I=\frac{ge^2}{h}MV,\qquad R=\frac{h}{ge^2M},$$

and $c=g$.

The bottleneck lies where a wide lead with $N\gg M$ modes meets the channel. Of the $N$ modes carrying electrons towards the mouth, the equivalent of $N-M$ are turned back. On the source side, the $2N$ incoming and outgoing modes therefore have the average occupation

$$\frac{Nf_S+(N-M)f_S+Mf_D}{2N}=f_S-\frac{M}{2N}(f_S-f_D).$$

A probe weighting all these modes equally reads $\mu_S-eVM/2N$. On the drain side it reads $\mu_D+eVM/2N$. The difference between the wide leads corresponds to a resistance $R(1-M/N)$, nearly the whole of $R$. The small remainder $RM/N$ belongs to the junctions between the leads and still larger reservoirs.

A wave calculation for a smoothly opening constriction on a lattice shows this pattern. With $M=3$ and $N=20$, the total transmission is 2.99997. With narrower leads held fixed, doubling the channel length changes it from 2.99997 to 2.99990. In the central part of the channel, local readings lie between 0.498 and 0.502 of the bias above $\mu_D$.

The source lead reads 0.943, while the equal-mode estimate is $1-3/40=0.925$. The two need not agree, because a local probe weights modes by electron density rather than equally. Halving the lead width, with channel and energy fixed, lowers the reading to 0.886. The shortfall from 1 doubles, from 0.057 to 0.114, so the lead approaches its reservoir's potential as it widens.

## Second contribution: the probes themselves

A floating probe adjusts $\mu_p$ until its net current vanishes. If it couples equally and weakly to both directions,

$$(\mu_+-\mu_p)+(\mu_--\mu_p)=0
\quad\Rightarrow\quad
\mu_p=\frac{\mu_++\mu_-}{2},$$

where $\mu_+$ and $\mu_-$ describe right- and left-movers. In the perfect channel these are $\mu_S$ and $\mu_D$, so the reading is the midpoint. A probe favouring one direction would read something else.

A real probe also disturbs the flow. Suppose each of two probes on one mode absorbs a fraction $a\ll1$ of the electrons passing in either direction and re-emits them equally both ways. To leading order, counting probabilities,

$$\mu_1=\tfrac12[\mu_S+(1-a)\mu_D+a\mu_2],$$
$$\mu_2=\tfrac12[\mu_D+(1-a)\mu_S+a\mu_1].$$

Subtracting gives

$$\mu_1-\mu_2=\tfrac12[a\,eV-a(\mu_1-\mu_2)],$$

and hence

$$\mu_1-\mu_2=\frac{a/2}{1+a/2}\,eV\approx\frac a2\,eV.$$

The probes create this drop, and it vanishes as they become noninvasive. For $a=5.657\times10^{-4}$, a wave calculation with explicit probes gives a drop of $2.827\times10^{-4}$ of the bias, in agreement.

## Third contribution: scattering inside

To see that ideal probes do detect resistance, put a scatterer of transmission $T$ between them. Let each probe average over the interference pattern of incident and reflected waves. To the left of the scatterer, left-movers are a mixture: a fraction $1-T$ came from the source and was reflected by the scatterer, and a fraction $T$ came from the drain. The readings are

$$\mu_1=\tfrac12[\mu_S+(1-T)\mu_S+T\mu_D]=\mu_S-\tfrac T2eV,$$
$$\mu_2=\tfrac12[T\mu_S+(1-T)\mu_D+\mu_D]=\mu_D+\tfrac T2eV.$$

Their difference is $(1-T)eV$. Dividing the voltage $(1-T)V$ by $I=TV/R$ gives the four-probe resistance

$$R_4=R\,\frac{1-T}{T}.$$

The two-terminal value is $R/T=R+R_4$: the mouths contribute $R$ and the scatterer contributes $R_4$. For $T=2/3$ the formulas give a drop of one third of the bias and $R_4=R/2$; the wave calculation gives 0.3333 and 0.5000. As $T\to1$, $R_4$ disappears and $R$ remains.

## Where the heat goes

An electron leaving the source at energy $E$ is replaced by the external circuit at $\mu_S$, so the source gains heat $\mu_S-E$. The drain gains $E-\mu_D$. The sum is $eV$ per electron, whatever $E$ is.

For constant $M$ and equal reservoir temperatures, the source heating rate is

$$Q_S=\frac{gM}{h}\int(\mu_S-E)(f_S-f_D)\,dE.$$

Shifting a Fermi function by $d\mu$ changes $\int Ef\,dE$ by $\mu\,d\mu$, because the added electrons are distributed symmetrically about $\mu$. Integrating from $\mu_D$ to $\mu_S$ gives $\int E(f_S-f_D)dE=(\mu_S^2-\mu_D^2)/2$. Thus

$$Q_S=\frac{gM}{h}\left[\mu_S(\mu_S-\mu_D)-\frac{\mu_S^2-\mu_D^2}{2}\right]
=\frac{gM}{h}\frac{(eV)^2}{2}=\frac{IV}{2},$$

and $Q_D=IV-Q_S=IV/2$.

Inside the channel, every electron keeps its energy. The current at each energy is the same through every cross-section, so the energy current is too, and no heat is deposited.

The potential step and the heat need not occupy the same place. The step sits at the mouth, where the populations change. Heat appears where electrons, or the vacancies travelling back into the source, relax. Divide a wide lead into cells with relaxation probability $p$ per cell. A carrier survives $k$ cells with probability $(1-p)^k$, so cell $k$, counted from zero at the mouth, receives

$$Q_k=\frac{IV}{2}\,p(1-p)^k$$

to leading order in $M/N$. For $p=0.10$, ten cells should receive $1-0.9^{10}=65.1\%$ of that side's heat. A network that also includes re-emission and lead resistance gives 64.8%.

## Weighing the terms in graphene

Consider a constriction in graphene encapsulated in boron nitride, 300 nm wide and 500 nm long, at 4 K. The density is $10^{12}\ \mathrm{cm^{-2}}$, the electron speed $10^6$ m/s, the bias 1 mV and the graphene leads 20 µm wide. These are round values in the range of clean devices.

With $g=4$, filling a disc in momentum space gives density $n=k_F^2/\pi$, so $k_F=\sqrt{\pi n}=0.1772\ \mathrm{nm^{-1}}$. Transverse wavenumbers are spaced by $\pi/W$, where $W$ is the width. Hence

$$M\approx\frac{k_FW}{\pi}=\frac{0.1772\times300}{\pi}\approx16.9,$$
$$R=\frac{6453.2\ \Omega}{16.93}\approx381\ \Omega.$$

The current is 2.62 µA and the total heat 2.62 nW. About 0.50 mV falls on each side of the channel. Between the wide leads the resistance is 1.5% lower than $R$, since $N\approx1128$ and $M/N\approx0.015$.

Averaged over its steps, $M$ in graphene grows in proportion to $E$, which makes the heating slightly unequal. Put $\varepsilon=E-E_F$ and $\mu_{S,D}=E_F\pm eV/2$. The constant part of $M$ cancels from $Q_D-Q_S$ by symmetry, leaving

$$Q_D-Q_S=\frac{2gM}{hE_F}\int\varepsilon^2(f_S-f_D)\,d\varepsilon.$$

Shifting a Fermi function centred at $m$ by $dm$ changes $\int\varepsilon^2f\,d\varepsilon$ by $[m^2+\pi^2(kT_0)^2/3]\,dm$, where $T_0$ is the temperature. Integrating $m$ from $-eV/2$ to $eV/2$ and dividing by $IV=gM(eV)^2/h$ gives

$$\frac{Q_D-Q_S}{IV}=\frac1{E_F}\left[\frac{eV}{6}+\frac{2\pi^2(kT_0)^2}{3eV}\right].$$

With $E_F=116.7$ meV and $kT_0=0.345$ meV, this is $(0.167+0.783)/116.7=0.81\%$. The larger, thermal term is reversible Peltier heat: it shifts heat from source to drain without altering the total. In this smooth average the sides receive 1.30 and 1.32 nW. The steps of $M$ are about 7 meV apart, far more than $eV$ or $kT_0$. If the edges leave them sharp, the imbalance nearly vanishes between steps and can reach a few percent at a step.

Reflection at rough edges can change these numbers noticeably. If the average transmission were 0.8, a rough illustrative value, $R$ would rise by 25% to about 480 Ω and probes weighting all modes equally would show a drop of 0.20 mV inside. Probes weighting modes by density could show a larger drop if the edges mainly reflect modes travelling at steep angles. Three smaller corrections are:

- **Residual scattering.** For a mean free path $\ell$, the diffusive conductivity is $ge^2k_F\ell/2h$. Adding the corresponding diffusive resistance to $R$ gives an extra $R\,2L/\pi\ell$. For a channel much shorter than $\ell$ this is only a rough interpolation; it gives a correction of order 10 Ω for $\ell=10$ µm. With the same $\ell$, the graphene leads add about 7 Ω per square.
- **Metal contacts.** At roughly 100 Ω µm each, contacts across the 20 µm leads add at most 10 Ω in total. Placed directly on the 300 nm channel, each would add about 330 Ω if the quoted figure excludes the ballistic resistance of graphene. If the figure includes it, 57 Ω µm per contact is already counted in $R$, and each adds only about 140 Ω.
- **Mode counting.** The true total number of open modes, $gM$, is a whole number that depends on the edges; a change of one half in $M$ is 3%.

The heat may travel far. A rough estimate of the electron-electron relaxation path, $\hbar vE_F/[(eV)^2+(\pi kT_0)^2]$, is 35 µm; it omits numerical and logarithmic factors, which could lengthen it roughly tenfold. Elastic scattering in the leads folds this path, so the distance from the mouth is shorter, but it should still greatly exceed the 500 nm channel. Such collisions share energy among electrons without passing it to the lattice. Phonon scattering across the full Fermi circle is also largely frozen out, since its scale is 54 K. Where the heat finally reaches the lattice depends on the length of the graphene leads. For $\ell=10$ µm, a standard estimate of cooling by acoustic phonons gives a decay length of roughly 20 to 60 µm, depending on the coupling strength assumed. It treats the electrons as already sharing a local temperature, which may not hold over such distances here, so it is only a guide. In much shorter leads, most of the heat should reach the metal contacts; in much longer ones, most should enter the lattice along the way.

The numerical output below lists most of the values used here.

## Table of computed values

```
LATTICE CONSTRICTION (potentials as fraction of bias)
channel modes M: 3; lead modes N: 20
total transmission, wide leads: 2.99997
transmission, channel 40 sites: 2.99997
transmission, channel 80 sites: 2.99990
probe in source lead: 0.943
probe inside, lowest: 0.4980
probe inside, highest: 0.5020
probe in drain lead: 0.057
source lead at half the width: 0.886
equal-mode estimate 1-M/2N: 0.925
FLOATING PROBES ON ONE MODE
clean channel, drop/bias: 2.8e-06
absorbed fraction a: 5.657e-04
drop/bias caused by these probes: 2.827e-04
barrier transmission: 0.6667
barrier drop/bias: 0.3333
barrier R4 / one-mode R: 0.5000
HEAT IN RELAXING LEADS
relaxation probability per cell: 0.10
source-side share of heat: 0.5000
share of that within 10 cells: 0.648
GRAPHENE CONSTRICTION
width: 300 nm; length: 500 nm
lead width: 20 um
density: 1.0e+12 cm^-2; speed: 1.0e+06 m/s
temperature: 4.0 K; bias: 1.0 mV
Fermi wavenumber: 0.1772 nm^-1
Fermi energy: 116.7 meV; kT: 0.345 meV
modes in channel: 16.93; in lead: 1128
one-mode resistance h/4e^2: 6453.2 ohm
two-terminal resistance: 381.3 ohm
between wide leads: 375.5 ohm
current: 2.623 uA
current by direct integral: 2.623 uA
potential step at each mouth: 0.50 mV
total heat: 2.623 nW
source heat: 1.301 nW
drain heat: 1.322 nW
(drain-source)/total heat: 0.81 %
NEGLECTED EFFECTS (rough inputs)
edge transmission 0.8: R = 477 ohm
its interior drop: 0.20 mV
mean free path: 10 um
added channel resistance: 12.1 ohm
metal contact, each: 100 ohm um
both metal contacts: 10.0 ohm
half-mode counting uncertainty: 3.0 %
electron-electron length: 35 um
phonon freezing scale: 54 K
metal lead resistance, each: 5.0 ohm
metal electron temperature: 4.07 K
```
